# Pauli repulsion of two filled, overlapping levels

I want the energy cost of bringing two filled levels into overlap, one on an adsorbate and one on a metal surface. The claim to derive is that the cost depends on the product of overlap and coupling, and that it becomes quadratic in the coupling when the two are proportional. At the end I put in numbers for the 5σ level of CO above the (111) face of a gold contact.

## 1. Premises and conventions

I work with these premises.

1. Each electron moves under the same Hermitian, spin-independent one-electron Hamiltonian $h$. The total energy is the sum of the occupied eigenvalues of $h$.
2. The eigenfunctions are sought in the space spanned by two real, normalised orbitals, $|a\rangle$ on the adsorbate and $|d\rangle$ on the metal. They are linearly independent.
3. Four electrons fill both resulting levels, two spins in each.
4. The reference is the pair of levels with the same diagonal energies, but with neither coupling nor overlap.

The matrix elements are

$$\varepsilon_a=\langle a|h|a\rangle,\quad \varepsilon_d=\langle d|h|d\rangle,\quad V=\langle a|h|d\rangle,\quad S=\langle a|d\rangle .$$

All energies are counted from one common zero. The Cauchy–Schwarz inequality together with linear independence gives $|S|<1$, so I may divide by $1-S^2$.

I write $E_-\le E_+$ for the two eigenvalues. The quantity I am after is

$$\Delta E=2(E_-+E_+)-2(\varepsilon_a+\varepsilon_d).$$

A positive $\Delta E$ is a repulsion. By premise 4 it contains no shift of the diagonal energies themselves. If $\varepsilon_a$ or $\varepsilon_d$ moves during the approach, that shift has to be added separately, and I do so for a model in section 6.

## 2. The eigenvalue sum

I insert $|\psi\rangle=c_a|a\rangle+c_d|d\rangle$ and require that $(h-E)|\psi\rangle$ has no component along either orbital. Projection on $\langle a|$ and $\langle d|$ gives

$$(\varepsilon_a-E)c_a+(V-ES)c_d=0,$$
$$(V-ES)c_a+(\varepsilon_d-E)c_d=0 .$$

The overlap enters the off-diagonal element because $\langle a|E|d\rangle=ES$. A non-zero solution needs a vanishing determinant:

$$(\varepsilon_a-E)(\varepsilon_d-E)-(V-ES)^2=0 .$$

I multiply out and collect powers of $E$:

$$(1-S^2)E^2-(\varepsilon_a+\varepsilon_d-2SV)E+\varepsilon_a\varepsilon_d-V^2=0 .$$

The sum of the roots of a quadratic is minus the linear coefficient over the leading one. Hence

$$E_-+E_+=\frac{\varepsilon_a+\varepsilon_d-2SV}{1-S^2}.$$

For $S=0$ the sum is $\varepsilon_a+\varepsilon_d$ whatever the coupling. Without overlap, then, a completely filled pair gains nothing and loses nothing. The whole cost must come from $S$.

## 3. The cost of filling both levels

I subtract the reference, bringing it to the same denominator:

$$E_-+E_+-(\varepsilon_a+\varepsilon_d)=\frac{-2SV+S^2(\varepsilon_a+\varepsilon_d)}{1-S^2}.$$

With the mean level $\bar\varepsilon=(\varepsilon_a+\varepsilon_d)/2$ the numerator is $-2S(V-S\bar\varepsilon)$. The two spins double it:

$$\boxed{\Delta E=-\frac{4S\,(V-S\bar\varepsilon)}{1-S^2}=-\frac{4SW}{1-S^2},\qquad W=V-S\bar\varepsilon .}$$

Since $1-S^2>0$, the sign of $\Delta E$ is opposite to that of $SW$. The pair repels if $SW<0$, and this is a condition on the matrix elements. The algebra so far does not guarantee it.

I check two arbitrary choices.

- **Zero of energy.** If I add a constant $c$ to $h$, then $\bar\varepsilon\to\bar\varepsilon+c$ and $V\to V+cS$. The two changes cancel in $W$, so $W$ and $\Delta E$ stay the same. The bare $V$ does change, and therefore a value of $V$ has no meaning here until its zero is stated.
- **Sign of an orbital.** If I replace $|d\rangle$ by $-|d\rangle$, both $S$ and $V$ change sign, and so does $W$. The product $SW$ stays the same.

The first check also gives a reading of $W$: it is the coupling element when energies are counted from the mean level.

## 4. Why this is the Pauli principle at work

I can get the same sum without solving for any eigenvalue. Take two electrons of equal spin, one in each orbital. Their antisymmetric state is

$$|A\rangle=|a\rangle_1|d\rangle_2-|d\rangle_1|a\rangle_2 .$$

Its norm consists of two direct terms, each equal to 1, and two exchange terms, each equal to $-S^2$:

$$\langle A|A\rangle=2(1-S^2).$$

For the energy operator $h_1+h_2$ a direct term gives $\varepsilon_a+\varepsilon_d$. An exchange term gives $-(VS+SV)=-2SV$, because one electron contributes the coupling while the other contributes the overlap. Therefore

$$\frac{\langle A|h_1+h_2|A\rangle}{\langle A|A\rangle}=\frac{\varepsilon_a+\varepsilon_d-2SV}{1-S^2}.$$

This is the eigenvalue sum of section 2. The simple product $|a\rangle_1|d\rangle_2$ would give $\varepsilon_a+\varepsilon_d$, with no cost. The difference between the two results comes entirely from the exchange terms, which are there because the state is antisymmetric.

The word orthogonalisation describes the same step in terms of orbitals. I keep $|a\rangle$ and remove its component from $|d\rangle$:

$$|d'\rangle=\frac{|d\rangle-S|a\rangle}{\sqrt{1-S^2}},\qquad \langle a|d'\rangle=0 .$$

The state $|A\rangle$ is unaffected by this apart from a factor, since adding a multiple of $|a\rangle$ to $|d\rangle$ cancels in the antisymmetric combination. The energy of the new orbital is

$$\langle d'|h|d'\rangle=\frac{\varepsilon_d-2SV+S^2\varepsilon_a}{1-S^2}.$$

Adding $\varepsilon_a=(\varepsilon_a-S^2\varepsilon_a)/(1-S^2)$ cancels the terms $S^2\varepsilon_a$ and returns the same sum. With $|a\rangle$ held fixed, the whole cost per spin is the rise in energy of $|d\rangle$ when it is made orthogonal to $|a\rangle$.

## 5. How the two levels share the cost

I now want the individual levels. I count energies from $\bar\varepsilon$ and write $\Delta=|\varepsilon_d-\varepsilon_a|$ for their separation, with $\Delta>0$. The diagonal energies become $\pm\Delta/2$, the coupling becomes $W$, and the quadratic of section 2 reads

$$(1-S^2)x^2+2SWx-\frac{\Delta^2}{4}-W^2=0,\qquad x=E-\bar\varepsilon .$$

The quarter-discriminant is $S^2W^2+(1-S^2)(\Delta^2/4+W^2)=W^2+(1-S^2)\Delta^2/4$. This is positive, so both roots are real:

$$E_\pm=\bar\varepsilon+\frac{-SW\pm\sqrt{W^2+(1-S^2)\Delta^2/4}}{1-S^2}.$$

Let $\delta_+$ be the shift of the upper level from the higher diagonal energy, and $\delta_-$ that of the lower level from the lower one. By the Rayleigh–Ritz principle $E_-$ is the minimum and $E_+$ the maximum of the energy expectation value in the two-orbital space. The orbitals $|a\rangle$ and $|d\rangle$ belong to that space, so $\delta_-\le0$ and $\delta_+\ge0$. The lower level falls or stays, and the upper level rises or stays.

From section 3, $\delta_++\delta_-=-2SW/(1-S^2)$. If $SW<0$, the upper level rises by more than the lower one falls. That asymmetry is the repulsion.

To see its origin I expand for small $S$ and $W$, taken to be of the same order, and keep second-order terms. The root becomes

$$\sqrt{W^2+(1-S^2)\frac{\Delta^2}{4}}\simeq\frac{\Delta}{2}-\frac{S^2\Delta}{4}+\frac{W^2}{\Delta},$$

and the factor $1/(1-S^2)\simeq1+S^2$ adds $S^2\Delta/2$. Collecting terms gives two squares:

$$\delta_+\simeq\frac{(W-S\Delta/2)^2}{\Delta},\qquad \delta_-\simeq-\frac{(W+S\Delta/2)^2}{\Delta}.$$

The level repulsion $\pm W^2/\Delta$ is equal and opposite in the two shifts, and so is the term $\pm S^2\Delta/4$. Both cancel when the levels are filled equally. The cross term $-SW$ has the same sign in both shifts and survives.

This also tells me what happens if the upper level holds $n$ electrons on average, with $0\le n\le2$, while the lower one stays full. I compare with the same occupations of the uncoupled levels:

$$\Delta E_n=2\delta_-+n\,\delta_+ .$$

At $n=0$ this is zero or negative. At $n=2$ it is $\Delta E$, positive for $SW<0$. In that case $\delta_+>0$, and the change of sign lies at $n=2|\delta_-|/\delta_+$, which is below 2. Emptying the upper level thus turns the repulsion into an attraction whenever $\delta_-<0$.

## 6. A model in which the sign can be proved

The condition $SW<0$ needs at least one case where I can calculate both factors. I take one dimension and two attractive delta wells at $x=0$ and $x=L$, with $L>0$. In units where $\hbar$, the particle mass and the decay constant of the single-well orbital are 1,

$$h=-\frac12\frac{d^2}{dx^2}-\delta(x)-\delta(x-L).$$

The normalised bound orbitals of the separate wells are $a=e^{-|x|}$ and $d=e^{-|x-L|}$, each with energy $-1/2$.

The regions outside the wells contribute $e^{-L}/2$ each to the overlap, and the region between them contributes $Le^{-L}$:

$$S=(1+L)e^{-L}.$$

For the energies I use that each orbital solves its own well, so that the other well remains as a perturbation:

$$\varepsilon_a=\varepsilon_d=-\frac12-e^{-2L},\qquad V=-\frac S2-e^{-L}.$$

I subtract $S\bar\varepsilon$ from $V$. The terms $-S/2$ cancel and leave

$$W=-e^{-L}\left[1-(1+L)e^{-2L}\right].$$

Because $1+L<e^{L}<e^{2L}$, the bracket is positive. So $W<0$ while $S>0$, and the filled pair repels at every distance $L>0$ in this model.

The diagonal energies have also moved, each by $-e^{-2L}$, through the attraction of the other well. This lowers the energy of the four electrons by $4e^{-2L}$. I want to know whether the repulsion outweighs it. Counting from $-1/2$, the diagonal elements are $-e^{-2L}$ and the coupling is $-e^{-L}$, so twice the eigenvalue sum is

$$2\,\frac{-2e^{-2L}+2(1+L)e^{-2L}}{1-S^2}=\frac{4L\,e^{-2L}}{1-S^2}>0 .$$

The four electrons therefore have a higher energy than in isolated wells, with the diagonal shift included and within the two-orbital space.

## 7. Overlap proportional to coupling

Suppose now that overlap and coupling are tied by

$$S=-\alpha W,\qquad \alpha>0,\quad \alpha|W|<1 .$$

The constant $\alpha$ is an inverse energy. The condition $SW=-\alpha W^2<0$ is then met for every non-zero $W$, and the boxed result becomes

$$\boxed{\Delta E=\frac{4\alpha W^2}{1-\alpha^2W^2}\;\to\;4\alpha W^2\quad(\alpha|W|\to0).}$$

The repulsion is quadratic in the coupling to leading order, and the separation $\Delta$ does not appear in it.

I have written the proportionality with $W$ because a relation between $S$ and the bare $V$ would depend on the zero of energy. With some other, fixed zero, $V=W+S\bar\varepsilon=(1-\alpha\bar\varepsilon)W$. For $\alpha\bar\varepsilon\ne1$ the leading term is then

$$4\alpha W^2=\frac{4\alpha V^2}{(1-\alpha\bar\varepsilon)^2}.$$

It is still proportional to $V^2$ if $\alpha$ and $\bar\varepsilon$ are held fixed, but the prefactor is $4\alpha$ for $\bar\varepsilon=0$ and in general not otherwise.

Holding $\alpha$ fixed is a premise of its own. In the delta-well model

$$\alpha=-\frac SW=\frac{1+L}{1-(1+L)e^{-2L}},$$

which grows without bound as $L\to\infty$. There the cost does not follow $W^2$ with a constant prefactor as the distance is changed. The quadratic law compares cases that share the same $\alpha$.

One way to fix $\alpha$ is the Wolfsberg–Helmholz form of the coupling,

$$V=K\,S\,\bar\varepsilon ,$$

with a number $K>1$ and with energies counted from the vacuum level, so that $\bar\varepsilon<0$ for bound levels. I take this as a model assumption. It gives

$$W=(K-1)S\bar\varepsilon,\qquad \alpha=\frac{1}{(K-1)|\bar\varepsilon|},\qquad \Delta E=\frac{4(K-1)|\bar\varepsilon|S^2}{1-S^2}.$$

The product $SW=(K-1)S^2\bar\varepsilon$ is negative for $S\neq0$, so this closure is repulsive. At fixed $K$ and $S$ the cost grows in proportion to the mean binding energy.

## 8. Numbers: CO 5σ above Au(111)

I represent the metal by a single filled d level and the molecule by its 5σ level, also taken as filled. The zero of energy is the vacuum level just outside the surface. The Fermi level then lies at $-\Phi$, where $\Phi$ is the work function. I use the compiled value $\Phi=$ 5.33 eV for Au(111) (listed by Patra, 2017; temperature not stated) and keep it unchanged by the molecule.

The other inputs are assumed parameters of the model:

- the d level lies 3.5 eV below the Fermi level;
- the 5σ level lies 14 eV below the vacuum level;
- the overlap is $S=$ 0.1;
- the Wolfsberg–Helmholz number is $K=$ 1.75.

**Levels.** The work function places the d level on the vacuum scale, $\varepsilon_d=-\Phi-$ 3.5 eV $=$ −8.83 eV. With $\varepsilon_a=$ −14.0 eV the mean is $\bar\varepsilon=$ −11.41 eV.

**Coupling.** On the vacuum scale $V=KS\bar\varepsilon=$ −2.00 eV. Counted from the mean level it is $W=V-S\bar\varepsilon=$ −0.856 eV. The ratio gives $\alpha=-S/W=$ 0.117 eV$^{-1}$.

**Cost.** The boxed result of section 3 gives

$\Delta E=-4SW/(1-S^2)=$ 0.346 eV.

The leading term $4\alpha W^2$ is 0.342 eV. The full expression is larger by the factor $1/(1-S^2)$, which amounts to 1.0 percent.

**Occupation.** The two eigenvalues are $E_-=$ −14.07 eV and $E_+=$ −8.590 eV. Both lie below the Fermi level at −5.33 eV, so in the zero-temperature limit both are filled, as premise 3 requires. The lower level has fallen by 0.067 eV and the upper one has risen by 0.24 eV. Twice the difference between rise and fall is the repulsion $\Delta E$.

**The zero of energy.** Had I put the vacuum-scale $V$ in place of $W$ in the boxed formula, I would have found 0.807 eV. That is too large by the factor $V/W=K/(K-1)=$ 2.33. For this model of CO 5σ on Au(111) the Pauli repulsion is 0.346 eV per molecule.